# The Lorenz number of a nondegenerate two-dimensional channel

## Problem

A monolayer has one parabolic conduction band, \(E=\hbar^2k^2/2m\), with energy measured from the band edge. The relaxation time \(\tau\) does not depend on energy, and the electron gas is nondegenerate. The Lorenz number is

\[
L=\frac{\kappa_e}{\sigma T},
\]

where \(\sigma\) is the sheet conductance and \(\kappa_e\) is the electronic sheet thermal conductance at zero electric current. Heat carried by the lattice is not part of \(\kappa_e\).

(a) Calculate \(L\).

(b) Find how it changes as the gas becomes degenerate.

(c) Apply the result to a cooled GaAs quantum well with \(m=0.067\) electron masses, \(T=50\) K, density \(n=3\times10^9\ \mathrm{cm^{-2}}\) and mobility \(\mu_e=2\times10^4\ \mathrm{cm^2/Vs}\). The channel is 20 µm long and 10 µm wide, and its ends differ by 1 K.

The well is not a monolayer, but with one occupied subband its in-plane motion obeys the same equations.

## Hints

1. Write the first-order change of the distribution caused by an electrochemical force and a temperature gradient together.
2. In two dimensions the density of states is constant. What energy dependence does the mean of \(v_x^2\) then give to the transport weight?
3. A temperature gradient also drives a particle current. Choose the force that cancels it before reading off \(\kappa_e\).
4. The remaining expression is the variance of an energy distribution.

## Solution

### The distribution

Let \(e>0\), so that the electron charge is \(-e\). The local equilibrium distribution is

\[
f_0=\frac{1}{\exp[(E-\mu)/k_BT]+1},
\]

where \(\mu\) is the chemical potential measured from the band edge. Let the gradients lie along \(x\), and let \(F\) be the electric force on an electron. The stationary Boltzmann equation in the relaxation-time model is

\[
v_x\frac{\partial f}{\partial x}+\frac{F}{\hbar}\frac{\partial f}{\partial k_x}=-\frac{f-f_0}{\tau}.
\]

To first order, \(f\) may be replaced by \(f_0\) on the left. The chain rule gives

\[
\frac{\partial f_0}{\partial x}=\left(-\frac{\partial f_0}{\partial E}\right)\left[\frac{\partial\mu}{\partial x}+\frac{E-\mu}{T}\frac{\partial T}{\partial x}\right],
\qquad
\frac{\partial f_0}{\partial k_x}=\hbar v_x\frac{\partial f_0}{\partial E}.
\]

With the electrochemical force \(A=F-\partial\mu/\partial x\), the change \(\delta f=f-f_0\) is

\[
\delta f=\tau v_x\left(-\frac{\partial f_0}{\partial E}\right)\left[A-\frac{E-\mu}{T}\frac{\partial T}{\partial x}\right].
\]

It is odd in \(v_x\), so it changes neither the local particle density nor the local energy density. Relaxation towards \(f_0\) is therefore consistent with both conservation laws at this order.

### The two currents

With two spin states, the number of states per area in \(dk\) is \(2(2\pi k\,dk)/(2\pi)^2=k\,dk/\pi\). Since \(k\,dk=m\,dE/\hbar^2\), the density of states is \(g=m/(\pi\hbar^2)\). At fixed energy the directional mean of \(v_x^2\) is \(v^2/2=E/m\). The product of the two is \(E/(\pi\hbar^2)\), and we define

\[
K_p=\frac{\tau}{\pi\hbar^2}\int_0^\infty E\,(E-\mu)^p\left(-\frac{\partial f_0}{\partial E}\right)dE .
\]

Each electron carries heat \(E-\mu\), because heat is energy less \(\mu\) times particle number. The particle and heat currents per unit width are

\[
J_N=K_0A-\frac{K_1}{T}\frac{\partial T}{\partial x},\qquad
J_Q=K_1A-\frac{K_2}{T}\frac{\partial T}{\partial x}.
\]

For uniform \(T\) and \(\mu\) in an electric field \(\mathcal E\), \(A=-e\mathcal E\). The electric current is \(-eJ_N=e^2K_0\mathcal E\), so \(\sigma=e^2K_0\).

### Zero electric current

Setting \(J_N=0\) gives \(A=(K_1/K_0T)\,\partial T/\partial x\). Inserting this in \(J_Q\) gives

\[
J_Q=-\frac1T\left(K_2-\frac{K_1^2}{K_0}\right)\frac{\partial T}{\partial x},
\qquad
\kappa_e=\frac1T\left(K_2-\frac{K_1^2}{K_0}\right).
\]

Now set \(x=E/k_BT\) and \(\eta=\mu/k_BT\); from here on \(x\) is a reduced energy, not a position. Let angle brackets denote the average with weight \(x(-df_0/dx)\). Then

\[
\frac{K_1}{K_0}=k_BT(\langle x\rangle-\eta),\qquad
\frac{K_2}{K_0}=(k_BT)^2\langle(x-\eta)^2\rangle .
\]

Dividing \(\kappa_e\) by \(\sigma T\) gives

\[
L=\frac{1}{e^2T^2}\left[\frac{K_2}{K_0}-\left(\frac{K_1}{K_0}\right)^2\right]
=\left(\frac{k_B}{e}\right)^2\left[\langle x^2\rangle-\langle x\rangle^2\right].
\]

The shift by \(\eta\) has dropped out because a variance does not depend on the origin of energy. With no net particle flow, heat flows by exchange: more energetic electrons go one way and less energetic ones return. The spread of energies sets the size of this flow.

### The nondegenerate value

For \(e^\eta\ll1\), \(f_0\simeq e^{\eta-x}\), and \(-df_0/dx\simeq e^\eta e^{-x}\). The factor \(e^\eta\) cancels in averages, leaving the weight \(xe^{-x}\). The required integrals are

\[
\int_0^\infty xe^{-x}dx=1,\qquad
\int_0^\infty x^2e^{-x}dx=2,\qquad
\int_0^\infty x^3e^{-x}dx=6 .
\]

Thus \(\langle x\rangle=2\), \(\langle x^2\rangle=6\), and the variance is \(6-2^2=2\):

\[
\boxed{L=2\left(\frac{k_B}{e}\right)^2=1.485\times10^{-8}\ \mathrm{V^2/K^2}}
\]

The square covers the whole ratio \(k_B/e\), as the unit requires. An elliptic mass leaves this number unchanged: at fixed energy the mean of \(v_x^2\) is then \(E/m_x\), and the density of states is still constant, so the weight remains proportional to \(E\).

The zero-current condition matters. If \(A=0\) is imposed instead, the ratio of heat conductance to \(\sigma T\), in units of \((k_B/e)^2\), is \(\langle(x-\eta)^2\rangle=6-4\eta+\eta^2\) in this limit. It depends on density and includes heat carried by a net particle current.

### From the dilute gas to the metal

Define, for \(j=0,1,2\),

\[
F_j=\frac1{j!}\int_0^\infty x^jf_0\,dx .
\]

Integration by parts gives \(\int_0^\infty x^{j+1}(-df_0/dx)\,dx=(j+1)!\,F_j\), since the boundary terms vanish. Hence

\[
\langle x\rangle=\frac{2F_1}{F_0},\qquad
\frac{L}{(k_B/e)^2}=\frac{6F_2}{F_0}-\frac{4F_1^2}{F_0^2}.
\]

For small \(z=e^\eta\), expand \(f_0=ze^{-x}-z^2e^{-2x}+\dots\), so that \(F_j=z-z^2/2^{j+1}+\dots\). To first order in \(z\),

\[
\frac{F_2}{F_0}=1-\frac z8+\frac z2=1+\frac{3z}{8},\qquad
\frac{F_1}{F_0}=1-\frac z4+\frac z2=1+\frac z4 .
\]

Therefore

\[
\frac{L}{(k_B/e)^2}=6+\frac{9z}{4}-4\left(1+\frac z2\right)=2+\frac z4 .
\]

For large \(\eta\), write \(x=\eta+y\). The function \(w(y)=-df_0/dy\) is even and concentrated near \(y=0\). Extending its lower limit to \(-\infty\) costs exponentially small terms. Its norm is one, and

\[
\int_{-\infty}^{\infty}y^2w\,dy=4\int_0^\infty\frac{y\,dy}{e^y+1}
=4\left(1-\frac1{2^2}+\frac1{3^2}-\dots\right)=\frac{\pi^2}{3}.
\]

With weight \((\eta+y)w\), the integrals of \(1\), \(y\) and \(y^2\) are \(\eta\), \(\pi^2/3\) and \(\eta\pi^2/3\), because odd terms vanish. The variance gives

\[
\frac{L}{(k_B/e)^2}\simeq\frac{\pi^2}{3}-\frac{\pi^4}{9\eta^2}.
\]

The metallic value \(\pi^2/3\) is thus the degenerate limit. Between the limits, the Fermi-integral formula gives 2.17 at \(\eta=0\), 2.50 at \(\eta=2\), 2.93 at \(\eta=5\) and 3.26 at \(\eta=20\).

### The GaAs channel

The density is \(n=g\int f_0\,dE=n_sF_0=n_s\ln(1+e^\eta)\), with \(n_s=mk_BT/(\pi\hbar^2)\). At 50 K, \(k_BT=4.309\) meV and \(n_s=1.206\times10^{11}\ \mathrm{cm^{-2}}\). Thus

\[
\frac n{n_s}=0.0249,\qquad
\eta=\ln(e^{0.0249}-1)=-3.68,\qquad z=0.0252 .
\]

The degeneracy correction is \(z/4=0.006\), so \(L=2.006(k_B/e)^2=1.490\times10^{-8}\ \mathrm{V^2/K^2}\). This is 0.3 % above the nondegenerate value.

Integration by parts also gives \(K_0=n\tau/m\), so \(\sigma=ne^2\tau/m=ne\mu_e\), with \(\mu_e=e\tau/m\). The given mobility means \(\tau=0.762\) ps and \(\sigma=9.613\) µS. Then

\[
\kappa_e=L\sigma T=(1.490\times10^{-8})(9.613\times10^{-6})(50)\ \mathrm{W/K}=7.16\ \mathrm{pW/K}.
\]

The electronic heat flow is \(7.16\times(10/20)\times1=3.58\) pW. At the same \(\sigma\) and \(T\), the metallic value of \(L\) would exceed the nondegenerate one by 64 %.

The Seebeck coefficient \(S\) follows from the zero-current force, since \(A=-eS\) per unit temperature gradient:

\[
S=-\frac{k_B}{e}(\langle x\rangle-\eta)
=-86.17\,(2.012+3.681)\ \mathrm{\mu V/K}\simeq-491\ \mathrm{\mu V/K}.
\]

Without phonon drag, which the model omits, the open-circuit voltage has magnitude 0.491 mV. Had \(A=0\) been imposed, the heat ratio would have been \(2.01+(2.01+3.68)^2\simeq34.4\) in units of \((k_B/e)^2\), far from the Lorenz number.

### The model beside a real well

The inputs are rough values chosen for the regime of the model. The density is low for a GaAs well, where roughly \(10^{11}\ \mathrm{cm^{-2}}\) or more is common, and the mobility is low for a clean well at 50 K. A density of \(2.6\times10^{11}\ \mathrm{cm^{-2}}\) at this temperature corresponds to \(\eta=2\), for which the model gives 2.50, not 2. Constant \(\tau\) suits short-range elastic disorder: its scattering rate is proportional to the density of final states, which is constant in one subband. Optical phonons break this assumption. A rough estimate adds to \(1/\tau\) the loss rate \(N/\tau_o\), and a further \((N+1)/\tau_o\) above the phonon energy of 36 meV, where \(N\) is the thermal phonon number and \(\tau_o=0.15\) ps. Numerical integration with the resulting relaxation time gives \(L=1.90(k_B/e)^2\) at 50 K. At 300 K, with the disorder rate held fixed, the gas still nondegenerate and one subband only, it gives 1.40. This overstates the drop in a real well. The polar-phonon rate falls with energy instead of staying flat, which alone brings the value to about 1.6. The second subband, then only \(3.6\,k_BT\) higher, alone raises the flat-rate value to about 1.7. These are estimates, because inelastic collisions are not fully described by a loss rate.

Other departures can be sized separately:

- **Nonparabolicity.** Take \(E(1+\alpha E)=\hbar^2k^2/2m\). The density of states varies as \(k\,dk/dE\) and the squared velocity as \((dE/dk)^2\), so the weight is proportional to \(k\,dE/dk\propto E(1+\alpha E)/(1+2\alpha E)\simeq E(1-\alpha E)\). With \(a=\alpha k_BT\), the three nondegenerate integrals become \(1-2a\), \(2-6a\) and \(6-24a\). To first order, \(\langle x\rangle=2-2a\) and \(\langle x^2\rangle=6-12a\), so the variance is \(2-4a\). A rough \(\alpha=0.6\ \mathrm{eV^{-1}}\) gives 1.990 at constant \(\tau\). For short-range disorder \(\tau\) also falls as the inverse density of states, \(1/(1+2\alpha E)\). The weight is then \(\simeq E(1-3\alpha E)\), the variance is \(2-12a\), and the value is about 1.97.
- **A second subband.** For a 10 nm well with barriers of 0.25 eV and the same mass throughout, matching the wave functions at the walls gives a spacing of 93 meV. At equal \(\tau\), the second subband contributes \(e^{-93.1/4.309}\simeq4\times10^{-10}\) of the first one's conductance.
- **Transport regime.** The thermal speed \(\sqrt{2k_BT/m}\) times \(\tau\) is 115 nm, much shorter than the channel. The level broadening \(\hbar/\tau=0.86\) meV is a fifth of \(k_BT\), so sharp band states are a fair but not extreme approximation.
- **Lattice heat.** If the well layer had a lattice conductivity of 100 W/(m K), its 10 nm would give \(10^{-6}\) W/K, and the electronic part would be \(7\times10^{-6}\) of this. The barriers and the substrate carry lattice heat as well, which makes the electronic share of the total smaller still. A measurement of the total heat flow would therefore not give \(L\) without a means of isolating the electronic part.

## Variation 1: an energy-dependent relaxation time

Let \(\tau\propto E^r\), with \(r>-2\) so that the integrals converge. The nondegenerate weight becomes \(x^{1+r}e^{-x}\). Using \(\Gamma(s+1)=s\Gamma(s)\),

\[
\langle x\rangle=\frac{\Gamma(r+3)}{\Gamma(r+2)}=r+2,\qquad
\langle x^2\rangle=\frac{\Gamma(r+4)}{\Gamma(r+2)}=(r+3)(r+2).
\]

The variance is \((r+2)(r+3-r-2)=r+2\), so

\[
L=(r+2)\left(\frac{k_B}{e}\right)^2 .
\]

For \(r=1\), the Born result for unscreened charges in the plane of the gas, the number is 3. In GaAs at 50 K the thermal wave number times the Bohr radius is about 0.9, outside the Born limit; the exact two-dimensional Coulomb cross-section then gives a local exponent near 0.5 and a number near 2.6. A Lorenz number near the metallic one is therefore not proof of degeneracy. If charged impurities add a rate equal to 10 % of \(1/\tau\) at \(x=2\), falling as \(1/x\), the weight is \(x^2e^{-x}/(x+0.2)\). Numerical integration then gives 2.03, a small change from 2.

## Variation 2: collisions between electrons

Electron–electron collisions conserve total momentum but redistribute it over energy. Model this by writing \(\delta f=v_x(-\partial f_0/\partial E)\phi(E)\) and

\[
\frac{\phi}{\tau}+\frac{\phi-\bar\phi}{\tau_{ee}}=s,\qquad
s=A-\frac{E-\mu}{T}\frac{\partial T}{\partial x}.
\]

In \(\partial T/\partial x\), \(x\) is again position. The bar is the average with weight \(E(-\partial f_0/\partial E)\), which makes the second term conserve momentum. Averaging the equation removes that term and gives \(\bar\phi=\tau\bar s\). The particle current is proportional to \(\bar\phi\), so \(\sigma\) is unchanged.

At zero current \(\bar\phi=0\), and the equation reduces to \(\phi=\tau s/(1+\tau/\tau_{ee})\). The force that gives \(\bar s=0\) is the same as before, so the heat current is reduced by this one factor. In the nondegenerate limit,

\[
L=\frac{2}{1+\tau/\tau_{ee}}\left(\frac{k_B}{e}\right)^2 .
\]

For the GaAs channel, estimate \(1/\tau_{ee}=nvb\), where \(v=\sqrt{2k_BT/m}\) and \(b=e^2/(4\pi\epsilon_0\epsilon_rk_BT)\) is the distance at which the Coulomb energy of two electrons equals \(k_BT\). With \(\epsilon_r=12.9\), this gives \(\tau_{ee}=8.55\) ps and

\[
\frac{L}{(k_B/e)^2}=\frac{2}{1+0.762/8.55}=1.84,
\]

or 8 % below 2. Since \(b\) sets only the scale of the collision rate, this reduction is an order-of-magnitude estimate. Taken together with the optical-phonon loss rate, it gives about 1.75 and \(\kappa_e\simeq6.2\) pW/K, 13 % below the constant-\(\tau\) value of 7.16 pW/K. That value is the answer of the model, not a three-digit prediction for a real well. At fixed density and temperature, a cleaner channel has a longer \(\tau\) and hence, in this model, a smaller Lorenz number. The derivation of the value 2 thus assumes \(\tau\ll\tau_{ee}\) as well as low degeneracy and a constant \(\tau\). The converse does not hold, because departures can cancel: at \(\eta=2\) and \(\tau/\tau_{ee}=0.25\), the model gives \(2.50/1.25=2.00\).
